\section*{Why separate bulk eigenvalues do not give oxide band offsets}

\section{Two bulk runs and a subtraction}

\noindent\textbf{Q.} I want the valence-band offset between two oxides, A and B. I ran a periodic Kohn--Sham calculation for each, with the same code and the same functional. The valence edge came out at $-3.019$ eV in A and $-4.010$ eV in B. So the edge of B lies 0.99 eV below that of A. What more is there to do?

\medskip
\noindent\textbf{A.} First ask what each number is measured from. Tell me what the calculations contain.

\medskip
\noindent\textbf{Q.} They are one-dimensional models along the growth direction $z$. Both crystals have period $a=0.43$ nm and two electrons per cell in an in-plane area $S=a^2=0.1849$ nm$^2$. In-plane motion is frozen, so the density $n$ depends on $z$ alone. The equations are
\begin{align}
\left[-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}+V+U+v_x(n)\right]\psi&=\varepsilon\psi,
& n&=\frac{2}{S}\sum_{\rm occ}|\psi|^2,\\
v_x(n)&=-\frac{e^2}{4\pi\varepsilon_0}\left(\frac{3n}{\pi}\right)^{1/3}.
\end{align}
$V$ is the electrostatic energy of an electron. The ions are Gaussian charge sheets of charge number $Z=2$ per area $S$, with widths $\sigma_A=0.07$ nm and $\sigma_B=0.06$ nm. $U$ is a short-range ionic potential, a Gaussian of width 0.06 nm on each site. Its depth is fitted to give gaps of 2.0 eV in A and 3.0 eV in B. The fitted depths are $-0.136$ eV, a weak repulsion, and 1.292 eV.

\medskip
\noindent\textbf{A.} Then look at $V$. Let $eN_+$ be the ionic charge density. The electrostatic potential obeys $\phi''=-e(N_+-n)/\varepsilon_0$, and an electron has $V=-e\phi$. The two minus signs cancel:
\begin{equation}
V''=\frac{e^2}{\varepsilon_0}(N_+-n).
\label{poisson}
\end{equation}
Write each function in a periodic cell as $f(z)=\sum_G f_Ge^{iGz}$. Two derivatives multiply $V_G$ by $-G^2$, so
\begin{equation}
V_G=-\frac{e^2}{\varepsilon_0}\frac{(N_+-n)_G}{G^2},\qquad G\ne0.
\end{equation}
At $G=0$ the numerator vanishes because the cell is neutral, and so does the denominator. The equation says nothing about the mean $V_0=\overline V$. Your runs set it to zero, once in A and once in B.

\medskip
\noindent\textbf{Q.} But if that choice mattered, surely the self-consistent calculation would notice?

\medskip
\noindent\textbf{A.} Replace $V$ by $V+c$. The same orbitals solve the equation with eigenvalues $\varepsilon+c$. The same states are occupied, so $n$ is unchanged. The electrostatic energy per area is
\begin{equation}
\frac12\int e(N_+-n)\phi\,dz=-\frac12\int(N_+-n)V\,dz,
\end{equation}
and it changes by $-\frac{c}{2}\int(N_+-n)\,dz=0$. Neither the density nor the energy of the neutral crystal can reveal $c$.

Differences within one crystal are safe, since $c$ cancels. That covers gaps and band widths. Between two crystals you have subtracted $E_v^A+c_A$ from $E_v^B+c_B$, with $c_B-c_A$ unknown.

\section{Can the bulk density fix the zero?}

\noindent\textbf{Q.} The infinite crystal is an idealization. I could take a large finite piece with the bulk density inside it and measure from the vacuum outside. Would that not give $\overline V$ a definite value?

\medskip
\noindent\textbf{A.} It gives a value for each way of ending the piece. Build it from identical cells, each neutral and without a dipole. Let $q=N_+-n$ inside one cell and zero outside, and let $v$ be its potential energy, starting from $v=v'=0$ at the left edge. At the right edge $z_R$, integrating \eqref{poisson} once and twice gives
\begin{align}
v'(z_R)&=\frac{e^2}{\varepsilon_0}\int q\,dz=0,\\
v(z_R)&=\frac{e^2}{\varepsilon_0}\int(z_R-z)q\,dz=0.
\end{align}
The first integral is the charge and the second combines the charge with the dipole. The potential of a cell therefore stays inside that cell, and the average in an interior cell of the stack comes from its own charge. Use $1=(z^2/2)''$ and integrate by parts twice. The boundary terms vanish because $v$ and $v'$ do:
\begin{equation}
\overline V-V_{\rm vac}=\frac1a\int v\,dz=\frac1a\int\frac{z^2}{2}v''\,dz
=\frac{e^2}{2\varepsilon_0a}\int_{\rm cell}z^2(N_+-n)\,dz.
\label{moment}
\end{equation}

The second moment depends on where the cell is cut. With the periodic density of A held fixed, a cut midway between ion planes puts the interior average 0.99 eV below vacuum. A cut through the ion planes, leaving half a sheet at each end, puts it 1.18 eV above. Direct integration of Poisson's equation through a six-cell stack gives these values, and \eqref{moment} agrees with it to within 2 meV. The two stacks have the same charge density in their interiors, yet their averages differ by 2.17 eV.

\medskip
\noindent\textbf{Q.} Those are frozen densities with sharp cuts. A real surface would let the electrons relax.

\medskip
\noindent\textbf{A.} It would, and relaxation changes the surface dipole. The 2.17 eV belongs to the frozen cuts and is not an estimate of the spread among relaxed surfaces. But the equations of the infinite crystal do not contain the surface dipole, so $\overline V-V_{\rm vac}$ remains a property of a crystal together with its surface.

\section{The same code does not make the same zero}

\noindent\textbf{Q.} I used one code for both materials, and it applies one rule: the mean of $V$ is zero. Why does a common rule not make a common reference?

\medskip
\noindent\textbf{A.} Because the rule sets two separate averages to the same number without any physical contact between the crystals. It makes the subtraction reproducible. To see that it does not make it meaningful, change the bookkeeping in a way that alters each bulk Hamiltonian only by a constant.

Split the potential of each Gaussian ion sheet into that of an infinitely thin sheet plus a short-range remainder $d$. The remainder obeys \eqref{poisson} with a charge that is Gaussian minus thin sheet, so it is neutral and has no dipole. Its second moment is $(Z/S)(\sigma^2-0)$. The argument behind \eqref{moment} applies, with the edges of the cell moved out to where $d$ vanishes, and the periodic sum of remainders has the mean
\begin{equation}
\delta=\frac{e^2Z\sigma^2}{2\varepsilon_0Sa}.
\label{delta}
\end{equation}
The second convention sets the mean electrostatic energy to zero with thin sheets, and keeps the remainder, including its mean, in the short-range potential. Every eigenvalue then rises by $\delta$. For your crystals $\delta_A=1.115$ eV and $\delta_B=0.819$ eV. Their ratio is $(0.07/0.06)^2=1.36$, as \eqref{delta} requires. Your subtraction becomes
\begin{equation}
-0.991+0.819-1.115\simeq-1.29\ \text{eV}.
\end{equation}
The crystals are the same and the rule is again common to both, but the answer has moved by 0.30 eV.

\section{Putting both crystals in one cell}

\noindent\textbf{Q.} Then neither number is the offset. How do I get it?

\medskip
\noindent\textbf{A.} Put A and B in one periodic supercell, so that one arbitrary constant serves both. Let a hat mark supercell quantities. Far enough from the interfaces the density returns to its bulk form. If there is also no macroscopic field, the potential in region $X$ is the bulk potential plus a constant $c_X$. That constant moves the local band edge and the local average together:
\begin{equation}
\hat E_v^X=E_v^X+c_X,\qquad \hat{\overline V}{}^X=\overline V{}^X+c_X .
\end{equation}
Eliminate $c_X$ to get $\hat E_v^X=(E_v^X-\overline V{}^X)+\hat{\overline V}{}^X$, and subtract A from B:
\begin{equation}
\Delta E_v=(E_v-\overline V)_B-(E_v-\overline V)_A+\Delta\overline V,
\qquad \Delta\overline V=\hat{\overline V}{}^B-\hat{\overline V}{}^A .
\label{offset}
\end{equation}
The bulk runs supply the first two terms. The interface supplies the lineup $\Delta\overline V$. Here $\overline V$ is an average over one full period, which removes the oscillation within the cell.

With eleven cells of each material, the lineup is $+0.248$ eV. In your first convention the bulk averages are zero, so
\begin{equation}
\Delta E_v=-4.010-(-3.019)+0.248\simeq-0.74\ \text{eV}.
\end{equation}
In the thin-sheet convention the lineup changes by $\delta_A-\delta_B$, to $+0.544$ eV, and $-1.286+0.544=-0.742$ eV. The convention has cancelled. Your original subtraction exaggerated the magnitude of the offset by 0.25 eV.

\medskip
\noindent\textbf{Q.} That uses my bulk eigenvalues again. Is there a way to see the offset without them?

\medskip
\noindent\textbf{A.} Take the full self-consistent potential of the central A cell in the supercell, repeat it periodically and solve for its valence edge. Do the same for the central B cell. Both potentials carry the supercell's zero. The edges are $-3.143$ eV and $-3.885$ eV, and their difference is $-0.742$ eV. No bulk run and no average potential enters.

The supercell's own spectrum supports this. Its highest occupied level is at $-3.177$ eV, 34 meV below the edge of A, and 99.3\% of that state's probability lies in the A half. A downward shift is what one expects of a valence state confined in a layer 4.73 nm thick.

\medskip
\noindent\textbf{Q.} And the conduction bands?

\medskip
\noindent\textbf{A.} Add the gap difference, which needs no alignment: $-0.742+3.0-2.0\simeq+0.26$ eV. Both edges of A lie inside the gap of B. These are Kohn--Sham gaps, and here they are fitted inputs.

\medskip
\noindent\textbf{Q.} Could I avoid the average potential by using a deep core level as the reference?

\medskip
\noindent\textbf{A.} You can replace it, but you still need the interface. If a core level $E_c$ moves rigidly with the local potential, it too shifts by $c_X$, and the same elimination gives
\begin{equation}
\Delta E_v=(E_v-E_c)_B-(E_v-E_c)_A+\Delta E_c .
\end{equation}
The term $\Delta E_c$ is the difference of core levels across the junction. Two bulk runs do not contain it.

\section{The vacuum as a go-between}

\noindent\textbf{Q.} An interface supercell is expensive for a real oxide. Can I calculate a slab of each material and align the vacuum levels?

\medskip
\noindent\textbf{A.} That gives a physical reference, but of two surfaces. Taken as the distance from the Kohn--Sham valence edge to the vacuum level, the ionization energy of slab $X$ is
\begin{equation}
I_X=V_{\rm vac}^X-\overline V{}^X_{\rm slab}-(E_v-\overline V)_X .
\end{equation}
The slabs, cut between ion planes with relaxed electrons, give $I_A=4.349$ eV and $I_B=5.109$ eV. Equal vacuum levels would place the B edge at $I_A-I_B\simeq-0.76$ eV relative to A.

What is missing is the charge that moves when the surfaces are joined. Place the slabs at the positions they occupy in the supercell and define $\Delta n=n_{AB}-n_A-n_B$. The ions cancel in this subtraction. Up to a constant,
\begin{equation}
V_{AB}=V_A+V_B+w,\qquad w''=-\frac{e^2}{\varepsilon_0}\Delta n .
\end{equation}
Put $z=0$ at the centre of A and $z=b$ at the centre of B. Both are mirror planes, so $w'(0)=w'(b)=0$, and integration by parts gives
\begin{align}
w(b)-w(0)&=\int_0^b w'\,dz=\bigl[zw'\bigr]_0^b-\int_0^b zw''\,dz\notag\\
&=\frac{e^2}{\varepsilon_0}\int_0^b z\,\Delta n\,dz\equiv D .
\end{align}
In the middle of A, slab B contributes its vacuum level, and in the middle of B slab A does the same. There $\Delta n$ is negligible, so $w$ is flat and equals its own average. Hence
\begin{align}
\Delta\overline V&=\bigl(V^A_{\rm vac}+\overline V{}^B_{\rm slab}\bigr)
-\bigl(\overline V{}^A_{\rm slab}+V^B_{\rm vac}\bigr)+D,\\
\Delta E_v&=I_A-I_B+D .
\end{align}
The second line follows by inserting the first in \eqref{offset} and collecting the terms of each material. The density moment gives $D=+0.017$ eV, and $-0.759+0.017=-0.742$ eV.

\medskip
\noindent\textbf{Q.} Seventeen millielectronvolts! Then vacuum alignment is good enough.

\medskip
\noindent\textbf{A.} For these surfaces and this interface, yes. The formula gives no reason for $D$ to be small in general, so the result should not be carried over to another junction.

\section{One pair of crystals, two offsets}

\noindent\textbf{Q.} Suppose I found a cleverer bulk convention that reproduced $-0.74$ eV. Would that settle the matter?

\medskip
\noindent\textbf{A.} It would give the right number for this interface. Now keep both bulk crystals and all ion positions fixed, but move an ionic charge of $0.02e$ per column from the first B plane to the last A plane. It is a simple stand-in for a junction whose end planes differ in charge. The same change is made at the supercell's other interface, which preserves the mirror symmetry.

The step depends only on the dipole of the transferred charge, not on the widths of the sheets, so they may be taken as thin here. If the A plane is at $z_1$, the added ionic density is then $\delta N_+=(q/S)[\delta(z-z_1)-\delta(z-z_1-a)]$ with $q=0.02$. The integration by parts used above now acts on $V''=+(e^2/\varepsilon_0)\delta N_+$, so before the electrons respond the B side moves by
\begin{equation}
-\frac{e^2}{\varepsilon_0}\int z\,\delta N_+\,dz
=-\frac{e^2q}{\varepsilon_0S}\,[z_1-(z_1+a)]
=+\frac{e^2qa}{\varepsilon_0S}=0.842\ \text{eV}.
\end{equation}
After self-consistency the offset has moved by 0.190 eV. The electrons have reduced the bare step by a factor of 4.4, with the ions held in place. The new offset is $-0.55$ eV, and the local-cell calculation agrees with \eqref{offset} here too, to within 10 meV.

The bulk inputs were identical in the two cases. A recipe that reads bulk data alone must return one number for both junctions, so it cannot be right for both. The example changes the charge of the end planes, as can happen at polar or heterovalent junctions. For lattice-matched isovalent pairs such as GaAs/AlAs the offset depends little on the interface details, and bulk-based lineup schemes can be a fair approximation there. Vacuum alignment of the original clean slabs fails in the same way: its $-0.76$ eV now misses by 0.21 eV.

\section{What alignment leaves open}

\noindent\textbf{Q.} If I do the alignment properly, may I compare the result with a measured offset?

\medskip
\noindent\textbf{A.} Alignment fixes the relative zero. It does not repair the band edges that the functional supplies. As an illustration, suppose a quasiparticle correction lowered each valence edge by 20\% of that material's gap. The offset would change by $-0.2\times(3.0-2.0)=-0.20$ eV, to about $-0.94$ eV. The percentage is assumed, so this shows only that a correction of that size would matter about as much as the 0.25 eV lineup. Local correlation, which your model omits, behaves differently. With the density held fixed, it lowers the edges by 1.04 and 1.05 eV in Chachiyo's parametrization, and the offset changes by about $-0.01$ eV. Letting the density respond, with the ionic potentials unchanged and the Perdew--Zunger parametrization, makes the change about $-0.04$ eV and widens the gaps by about 0.12 and 0.16 eV.

Equation \eqref{offset} also needs flat regions on both sides. In a polar layer with a macroscopic field, the average potential slopes and $\Delta\overline V$ depends on where it is read. The local averages must then be extrapolated to the interface. Doping bends the bands too. A uniform uncompensated density $N$ in a medium of relative permittivity $\varepsilon_r$ gives $|V''|=e^2N/(\varepsilon_0\varepsilon_r)$, hence a bending $e^2NL^2/(2\varepsilon_0\varepsilon_r)$ over a distance $L$ from a field-free plane. For an assumed $N=10^{17}$ cm$^{-3}$, $\varepsilon_r=7$ and $L=2.365$ nm this is 0.7 meV. It grows as $L^2$ while the region remains depleted, so it need not be small in thick films.

\medskip
\noindent\textbf{Q.} I chose the period and gap of A with Cu$_2$O in mind. How close is the model to that oxide?

\medskip
\noindent\textbf{A.} The period of 0.43 nm and the gap of 2.0 eV are roughly those of Cu$_2$O, but you put them in. B is a generic wider-gap oxide. Two valence electrons per cell is far below the count in Cu$_2$O, whose copper $d$ electrons matter for the valence band, and the frozen in-plane motion is a severe simplification. A free electron at the zone boundary along one in-plane direction has 2.0 eV of kinetic energy, more than the whole offset. That is a scale for what is missing, not an error estimate. So $-0.74$ eV is not a prediction for a Cu$_2$O junction. Strain matters too, and grows with the lattice mismatch: in this model, stretching A by 1\% along $z$, at fixed $S$, changes its gap by 26 meV, about the thermal energy at 300 K. Real devices can also depart from a clean, abrupt interface with uncharged end planes. In this model a charge of $0.02e$ per column is enough to move the offset by 0.19 eV.

\medskip
\noindent\textbf{Q.} So I keep my two bulk runs, but use them for $E_v-\overline V$ in each crystal, with $\overline V$ defined in the same way as in the supercell. The lineup then has to come from the junction I mean to describe.

\medskip
\noindent\textbf{A.} Yes. And if you must use slabs, state which surfaces they have and that $D$ has been left out. The numerical output below lists the values for the supercell, local-cell and vacuum routes.

\section*{Values computed for the example and the checks}
\begin{verbatim}
All offsets are B minus A; energies are electron energies
Lattice period, both materials: 0.43 nm
In-plane area per column: 0.1849 nm^2
Ion sheet width A: 0.07 nm
Ion sheet width B: 0.06 nm
Short-range potential width: 0.06 nm
Fitted short-range depth A: -0.136 eV
Fitted short-range depth B: 1.292 eV
Kohn-Sham gap A (fitted): 2.000 eV
Kohn-Sham gap B (fitted): 3.000 eV
Bulk valence edge A from its mean potential: -3.019 eV
Bulk valence edge B from its mean potential: -4.010 eV
A mean minus vacuum, cut between ions: -0.992 eV
A mean minus vacuum, cut through ions: 1.180 eV
Naive difference, Gaussian-sheet convention: -0.991 eV
Eigenvalue shift A, point-sheet convention: 1.115 eV
Eigenvalue shift B, point-sheet convention: 0.819 eV
Naive difference, point-sheet convention: -1.286 eV
Interface lineup, Gaussian sheets: 0.248 eV
Interface lineup, point sheets: 0.544 eV
Valence offset from alignment: -0.742 eV
Valence offset from local cells: -0.742 eV
Conduction offset from alignment: 0.258 eV
Local valence edge A in supercell: -3.143 eV
Local valence edge B in supercell: -3.885 eV
Highest occupied supercell level: -3.177 eV
Confinement shift below higher edge: 0.034 eV
Weight of highest occupied state in A: 99.3 %
Ionization energy, slab A: 4.349 eV
Ionization energy, slab B: 5.109 eV
Valence offset from vacuum levels alone: -0.759 eV
Step from charge moved on joining: 0.017 eV
Vacuum offset plus joining step: -0.742 eV
Interface ion charge moved, per column: 0.02 e
Bare electrostatic step of that charge: 0.842 eV
Lineup at modified interface: 0.439 eV
Valence offset at modified interface: -0.552 eV
Change of offset, local cells: 0.190 eV
Bare step divided by actual change: 4.42 (ratio)
Omitted correlation, fixed-density edge shift A: -1.039 eV
Omitted correlation, fixed-density edge shift B: -1.051 eV
Omitted correlation, offset shift: -0.013 eV
Free in-plane energy at zone boundary: 2.034 eV
Gap change of A for +1% period: 26.3 meV
Assumed doping / 1e17: 1.0 cm^-3
Assumed relative permittivity: 7.0 (ratio)
Half thickness of each layer: 2.365 nm
Band bending over half a layer: 0.72 meV
Thermal energy at 300 K: 25.9 meV
Assumed valence lowering / gap: 0.20 (ratio)
Illustrative quasiparticle offset shift: -0.200 eV
\end{verbatim}
